# How do I derive the L-type match for a capacitive discharge, and how much power reaches the plasma?

I am modelling an oxygen discharge at 60 MHz between electrodes 300 mm in diameter, with an assumed series resistance $R_D$ of 1 Ω. A generator with a real internal resistance $R_T$ of 50 Ω and an available power of 1000 W feeds it through an L network: a shunt capacitor on the generator side, then a series coil.

Which shunt susceptance and series reactance give a match? What fraction of the power reaches the discharge if the coil has a resistance $R_M$ and a stray capacitance $C_{st}$ lies across the discharge? For the numbers I assume $R_M$ = 0.2 Ω, $C_{st}$ = 200 pF and a combined thickness of 2 mm for the two sheaths.

---

## Answer

The match follows from one complex equation for the input admittance. The efficiency follows from the ratio of the coil current to the discharge current.

### Premises and conventions

- All elements are linear and lumped, and the circuit is in a sinusoidal steady state at angular frequency $\omega$.
- Time dependence is $e^{j\omega t}$, and phasors are peak amplitudes. A resistance $R$ carrying current $I$ therefore absorbs the mean power $\tfrac12 R|I|^2$.
- The generator is a voltage source $V_T$ in series with $R_T$.
- The discharge is a series impedance $Z_D=R_D+jX_D$ with $R_D>0$. For a capacitive discharge $X_D=-1/(\omega C_D)$.
- The shunt element, of susceptance $B_M$, is lossless. The coil has reactance $X_M$ and, from step 3 on, resistance $R_M$.

### 1. What a match achieves

Let the generator see an impedance $Z=R+jX$ with $R>0$. The current is $V_T/(R_T+Z)$, so the power delivered is

$$P=\frac{|V_T|^2R}{2\left[(R_T+R)^2+X^2\right]}.$$

Since $(R_T+R)^2=4R_TR+(R_T-R)^2$, the denominator is at least $8R_TR$. Hence

$$P\le P_{av}=\frac{|V_T|^2}{8R_T},$$

with equality if and only if $R=R_T$ and $X=0$. The matching condition is thus $Z=R_T$, or in terms of admittance, $Y=1/R_T$.

### 2. The lossless L network

First take $R_M=0$ and $C_{st}=0$. The coil and discharge form a series branch with total reactance $X=X_M+X_D$. The shunt element is in parallel with this branch, so

$$Y=jB_M+\frac{1}{R_D+jX}=\frac{R_D}{R_D^2+X^2}+j\left(B_M-\frac{X}{R_D^2+X^2}\right).$$

The real part must equal $1/R_T$:

$$R_D^2+X^2=R_DR_T\quad\Rightarrow\quad X^2=R_DR_T-R_D^2=R_D(R_T-R_D).$$

A real, nonzero $X$ requires $R_D<R_T$. There are two roots, $X=\pm\sqrt{R_DR_T-R_D^2}$. The imaginary part must vanish, which gives

$$B_M=\frac{X}{R_D^2+X^2}=\frac{X}{R_DR_T}.$$

A shunt capacitor has $B_M>0$, which selects the positive root. Therefore

$$\boxed{X_M=\sqrt{R_DR_T-R_D^2}-X_D}$$

and, on dividing the root by $R_DR_T$,

$$\boxed{B_M=\sqrt{\frac{1}{R_TR_D}-\frac{1}{R_T^2}}}$$

For a capacitive discharge $X_D<0$, so $X_M>0$ and the series element is indeed a coil. Its inductance is $L_M=X_M/\omega$, and the shunt capacitance is $C_M=B_M/\omega$.

### 3. Current division by the stray capacitance

Now put $C_{st}$ in parallel with the discharge. Let $I_D$ be the discharge current and $I$ the coil current. The voltage across both parallel paths is $I_DZ_D$, so the stray path carries $j\omega C_{st}Z_DI_D$. Kirchhoff's current law gives

$$\frac{I}{I_D}=1+j\omega C_{st}\left(R_D-\frac{j}{\omega C_D}\right)=1+\frac{C_{st}}{C_D}+j\omega C_{st}R_D.$$

Define

$$s=\frac{C_{st}}{C_D},\qquad Q=\frac{1}{\omega C_DR_D}.$$

Then $\omega C_{st}R_D=s/Q$, and the squared current ratio is

$$K\equiv\left|\frac{I}{I_D}\right|^2=(1+s)^2+\frac{s^2}{Q^2}.$$

The stray current is nearly in phase with the discharge current when $Q$ is large, because both paths are then nearly pure capacitances. That is why the currents add before squaring, giving $(1+s)^2$.

### 4. Efficiency

Define $\eta$ as the power absorbed by the discharge divided by the power entering the network. The shunt element and $C_{st}$ absorb no mean power, so the input power is shared between $R_D$ and $R_M$:

$$\eta=\frac{\frac12R_D|I_D|^2}{\frac12R_D|I_D|^2+\frac12R_M|I|^2}=\frac{1}{1+(R_M/R_D)K}.$$

In the high-$Q$ limit, $Q\to\infty$ at fixed $s$ and $R_M/R_D$, the term $s^2/Q^2$ vanishes and

$$\boxed{\eta_\infty=\frac{1}{1+\dfrac{R_M}{R_D}\left(1+\dfrac{C_{st}}{C_D}\right)^2}}$$

The error at finite $Q$ can be bounded. With $\rho=R_M/R_D$,

$$\frac{\eta_\infty}{\eta}=1+\frac{1}{Q^2}\,\frac{\rho s^2}{1+\rho(1+s)^2}<1+\frac{1}{Q^2},$$

because $\rho s^2<1+\rho(1+s)^2$. The high-$Q$ formula thus overestimates the efficiency by a relative amount below $1/Q^2$.

Neither $R_T$ nor $B_M$ appears in $\eta$. Matching fixes how much power enters the network, while the current ratio fixes how that power is shared.

### 5. The match with loss and stray capacitance included

The matching formulas of step 2 hold for any series branch, provided its total resistance and its reactance apart from the coil are inserted. The discharge and $C_{st}$ together have the impedance

$$Z_p=\frac{Z_D}{1+j\omega C_{st}Z_D}=R_p+jX_p.$$

Multiplying numerator and denominator by the conjugate of the denominator, whose squared modulus is $K$, gives

$$R_p=\frac{R_D}{K},\qquad X_p=-\frac{1}{K}\left[\frac{1+s}{\omega C_D}+\omega C_{st}R_D^2\right].$$

The branch resistance is $R_L=R_M+R_p$. For $R_L<R_T$ the match is therefore

$$X_M=\sqrt{R_LR_T-R_L^2}-X_p,\qquad B_M=\sqrt{\frac{1}{R_TR_L}-\frac{1}{R_T^2}}.$$

In this language $\eta=R_p/(R_p+R_M)$. The stray capacitance lowers the efficiency because it lowers the resistance that competes with $R_M$.

### 6. Numbers for the model oxygen reactor

Treat the two sheaths as one vacuum parallel-plate capacitor with the electrode area $A$ and the combined thickness $d$, without fringe fields, and let the plasma bulk contribute resistance but no reactance. The gas then enters through the assumed $R_D$ and $d$. The capacitance is

$$C_D=\frac{\varepsilon_0A}{d},$$

which is 313 pF. It follows that $1/(\omega C_D)$ = 8.48 Ω, $Q$ = 8.48 and $s$ = 0.639.

The high-$Q$ formula gives

$\eta_\infty$ = **0.6505**,

while the formula with finite $Q$ gives $\eta$ = 0.6500. Without stray capacitance, the same coil would give 0.833.

For the match, the values are:

| Quantity | Value |
|---|---|
| Discharge with stray capacitance, $R_p$ | 0.371 Ω |
| Discharge with stray capacitance, $X_p$ | −5.19 Ω |
| Branch resistance, $R_L$ | 0.571 Ω |
| Coil reactance, $X_M$ | 10.5 Ω |
| Coil inductance, $L_M$ | 27.9 nH |
| Shunt capacitance, $C_M$ | 493 pF |

Here $R_L<R_T$, as required. The matched network accepts the full 1000 W. Of this, $\eta P_{av}$ = 650 W reaches the discharge and 350 W heats the coil. The coil current has the peak amplitude $\sqrt{2P_{av}/R_L}$ = 59.2 A, whereas the discharge current has the amplitude 36.1 A. The difference in amplitude is the price of the stray path: it delivers no power itself, but its current must pass through the lossy coil.